# ROHF as Constrained UHF: Deriving the Core-Virtual Fock Correction: a numerical check

```python
# Result under test: high-spin ROHF is UHF constrained to M_cv = 0, and is solved by
# constrained-UHF (CUHF) Fock matrices Fa+lam, Fb-lam, where lam has only core-virtual
# blocks in the natural-orbital (NO) basis, lam_cv = (Fb-Fa)_cv/2.
# Symbols (atomic units, orthonormal basis): ga, gb spin densities; P=(ga+gb)/2,
# M=(ga-gb)/2; NOs = eigenvectors of P, ordered: nb core (c), na-nb open (o), rest
# virtual (v); Fcs=(Fa+Fb)/2; Delta=K[M]; delta=<S^2>-Sz(Sz+1); mu = penalty on delta.
import numpy as np
from itertools import combinations
from scipy.linalg import expm, eigh
from scipy.constants import physical_constants
from pyscf import gto, scf
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)
norm = np.linalg.norm
fmt = lambda v, d=6: ' '.join(f'{x:.{d}f}' for x in v)
dens = lambda C, k: C[:, :k] @ C[:, :k].T
comm = lambda A, B: A @ B - B @ A
def nat(ga, gb):
    w, U = eigh((ga + gb) / 2)
    return w[::-1], U[:, ::-1]
def slope(f, h=1e-4):
    return (f(h) - f(-h)) / (2 * h)

class Model:
    def __init__(s, h, eri, enuc, na, nb):
        s.h, s.enuc, s.na, s.nb, s.n = h, enuc, na, nb, len(h)
        s.Jm = eri.reshape(s.n**2, -1)
        s.Km = np.ascontiguousarray(eri.transpose(0, 2, 1, 3)).reshape(s.n**2, -1)
    def J(s, D): return (s.Jm @ D.ravel()).reshape(s.n, s.n)
    def K(s, D): return (s.Km @ D.ravel()).reshape(s.n, s.n)
    def fock(s, ga, gb):
        base = s.h + s.J(ga + gb)
        return base - s.K(ga), base - s.K(gb)
    def energy(s, ga, gb):
        g = ga + gb
        return (np.sum(s.h * g) + 0.5 * np.sum(g * s.J(g)) - 0.5 * np.sum(ga * s.K(ga))
                - 0.5 * np.sum(gb * s.K(gb)) + s.enuc)
    def proj(s, ga, gb):
        U = nat(ga, gb)[1]
        return dens(U, s.nb), np.eye(s.n) - dens(U, s.na)
    def cuhf(s, ga, gb):
        Fa, Fb = s.fock(ga, gb)
        Qc, Qv = s.proj(ga, gb)
        lam = Qc @ ((Fb - Fa) / 2) @ Qv
        lam = lam + lam.T
        return Fa + lam, Fb - lam, lam

# ---- random determinant: <S^2> from explicit action of S+ on the expansion
def s2_explicit(Ca, Cb):
    n, a, b = Ca.shape[0], Ca.shape[1], Cb.shape[1]
    out = {}
    for A in combinations(range(n), a):
        ca = np.linalg.det(Ca[list(A)])
        for B in combinations(range(n), b):
            cf = ca * np.linalg.det(Cb[list(B)])
            for p in B:
                if p not in A:
                    sg = (-1) ** (sum(q < p for q in A) + sum(q < p for q in B))
                    key = (tuple(sorted(A + (p,))), tuple(q for q in B if q != p))
                    out[key] = out.get(key, 0.0) + sg * cf
    sz = (a - b) / 2
    return sz * (sz + 1) + sum(v * v for v in out.values())
Ca = np.linalg.qr(rng.normal(size=(7, 7)))[0][:, :4]
Cb = np.linalg.qr(rng.normal(size=(7, 7)))[0][:, :2]
w, U = nat(Ca @ Ca.T, Cb @ Cb.T)
sv = np.linalg.svd(Ca.T @ Cb, compute_uv=False)
assert np.allclose(w, np.r_[(1 + sv) / 2, .5, .5, (1 - sv[::-1]) / 2, 0], atol=1e-10)
Mn = U.T @ (Ca @ Ca.T - Cb @ Cb.T) @ U / 2
for blk in (Mn[:2, :4], Mn[2:4, 4:], Mn[4:, 4:], Mn[2:4, 2:4] - np.eye(2) / 2,
            Mn[:2, 4:] @ Mn[4:, :2] - np.diag(w[:2] * (1 - w[:2]))):
    assert norm(blk) < 1e-8
d_rand = s2_explicit(Ca, Cb) - 2.0
assert abs(d_rand - 4 * norm(Mn[:2, 4:])**2) < 1e-8
assert abs(d_rand - 4 * np.sum(w[:2] * (1 - w[:2]))) < 1e-8
print('random pair (7 orbitals, 4a 2b) occupations:', fmt(w, 4))
print(f'random pair delta: explicit {d_rand:.6f}, 4|M_cv|^2 {4*norm(Mn[:2,4:])**2:.6f}')
I3 = np.eye(3)  # fully broken pair: occupations only 1, 1/2 yet contaminated
wb = nat(dens(I3, 2), dens(I3[:, [0, 2]], 2))[0]
db = s2_explicit(I3[:, :2], I3[:, [0, 2]])
assert abs(db - 1) < 1e-12 and np.allclose(wb, [1, .5, .5])
print('broken pair occupations:', fmt(wb, 2), f' delta {db:.2f}')

# ---- two-site Hubbard model: spurious CUHF fixed point when the cc/vv gap closes
Uh, th = 1.0, 0.3
er = np.zeros((2, 2, 2, 2)); er[0, 0, 0, 0] = er[1, 1, 1, 1] = Uh
bo, an = np.array([1, 1]) / 2**.5, np.array([1, -1]) / 2**.5
pa, pb = np.cos(th) * bo + np.sin(th) * an, np.cos(th) * bo - np.sin(th) * an
ha, hb = np.outer(pa, pa), np.outer(pb, pb)
for t in (0.0, 0.1):
    Ta, Tb, _ = Model(np.array([[0, -t], [-t, 0]]), er, 0.0, 1, 1).cuhf(ha, hb)
    r = abs(bo @ (comm(Ta, ha) - comm(Tb, hb)) @ an) / 2
    assert abs(r - 2 * t * np.sin(th) * np.cos(th)) < 1e-12
    if t == 0: assert norm(comm(Ta, ha)) + norm(comm(Tb, hb)) < 1e-12
    print(f'Hubbard U={Uh} t={t} Eh, theta={th} rad: delta {1-np.sum(ha*hb):.6f},'
          f' cv residual {r:.6f} Eh')

# ---- triplet CH2
R, ang = 1.08, 134.0
y, z = R * np.sin(np.radians(ang / 2)), R * np.cos(np.radians(ang / 2))
mol = gto.M(atom=f'C 0 0 0; H 0 {y} {z}; H 0 {-y} {z}', basis='cc-pvdz', spin=2, verbose=0)
refs = []
for mf in (scf.UHF(mol), scf.ROHF(mol)):
    mf.chkfile = None; mf.conv_tol = 1e-11; mf.conv_tol_grad = 1e-7; mf.max_cycle = 200
    mf.kernel(); assert mf.converged; refs.append(mf)
uhf, rohf = refs
sw, sU = eigh(mol.intor('int1e_ovlp'))
X, Sh = (sU / sw**.5) @ sU.T, (sU * sw**.5) @ sU.T
eri = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), X, X, X, X, optimize=True)
na, nb = mol.nelec
m = Model(X @ uhf.get_hcore() @ X, eri, mol.energy_nuc(), na, nb)
n = m.n; c, o, v = slice(0, nb), slice(nb, na), slice(na, n)
print(f'CH2 triplet cc-pVDZ: R {R} Angstrom, angle {ang} deg, basis {n}, Na {na}, Nb {nb}')
ua, ub = [Sh @ D @ Sh for D in uhf.make_rdm1()]
P, M = (ua + ub) / 2, (ua - ub) / 2
Ecs = 2*np.sum(m.h*P) + 2*np.sum(P*m.J(P)) - np.sum(P*m.K(P)) + m.enuc
Esp = -np.sum(M * m.K(M))
assert abs(Ecs + Esp - uhf.e_tot) < 1e-8 and abs(m.energy(ua, ub) - uhf.e_tot) < 1e-8
Va, Vb = [X @ V @ X for V in uhf.get_veff(mol, uhf.make_rdm1())]
assert norm((Vb - Va) / 2 - m.K(M)) < 1e-8
wu, Uu = nat(ua, ub); Mu = Uu.T @ M @ Uu
d_u = uhf.spin_square()[0] - 2.0
assert abs(d_u - 4 * norm(Mu[c, v])**2) < 1e-8
print(f'E(UHF) {uhf.e_tot:.8f} Eh = E_cs[P] {Ecs:.8f} Eh + (-Tr MK[M]) {Esp:.8f} Eh')
print('UHF core occupations:', fmt(wu[c]), ' open:', fmt(wu[o]))
print('UHF largest virtual occupations:', fmt(wu[na:na + nb]))
print(f'UHF delta {d_u:.6f}, |M_cv| {norm(Mu[c, v]):.6f}')
# Sylvester identity and bound, at the UHF point where M_cv is not zero
Ta, Tb, _ = m.cuhf(ua, ub)
Rcv = (Uu.T @ (comm(Ta, ua) - comm(Tb, ub)) @ Uu / 2)[c, v]
Fu = Uu.T @ (sum(m.fock(ua, ub)) / 2) @ Uu
assert norm(Rcv - (Fu[c, c] @ Mu[c, v] - Mu[c, v] @ Fu[v, v])) < 1e-9 and norm(Rcv) > 1e-3
gap_u = eigh(Fu[v, v])[0][0] - eigh(Fu[c, c])[0][-1]
assert gap_u > 0 and norm(Mu[c, v]) <= norm(Rcv) / gap_u
print(f'at UHF: CUHF cv residual {norm(Rcv):.6f} Eh, gap {gap_u:.6f} Eh,'
      f' bound {norm(Rcv)/gap_u:.6f}')
# CUHF iteration with DIIS from the UHF densities
ga, gb, Fs, Es, trace = ua, ub, [], [], []
for it in range(200):
    Ta, Tb, lam = m.cuhf(ga, gb)
    e = np.r_[comm(Ta, ga).ravel(), comm(Tb, gb).ravel()]
    trace.append(nb - np.sum(ga * gb))
    if norm(e) < 1e-10: break
    Fs, Es = (Fs + [np.array([Ta, Tb])])[-8:], (Es + [e])[-8:]
    F = Fs[-1].copy()
    if len(Es) > 1:
        cf = np.linalg.lstsq(np.array([x - e for x in Es[:-1]]).T, -e, rcond=None)[0]
        F = F + sum(k * (G - Fs[-1]) for k, G in zip(cf, Fs[:-1]))
    ga, gb = dens(eigh(F[0])[1], na), dens(eigh(F[1])[1], nb)
assert norm(e) < 1e-10
E0 = m.energy(ga, gb); w0, U = nat(ga, gb)
ra, rb = [Sh @ D @ Sh for D in rohf.make_rdm1()]
assert abs(E0 - rohf.e_tot) < 1e-9 and norm(ga - ra) + norm(gb - rb) < 1e-5
assert abs(trace[-1]) < 1e-11 and E0 > uhf.e_tot
assert np.allclose(w0, np.r_[np.ones(nb), .5 * np.ones(na - nb), np.zeros(n - na)], atol=1e-10)
print('CUHF delta, iterations 0-3:', ' '.join(f'{x:.2e}' for x in trace[:4]))
print(f'CUHF iterations {it}, final |delta| {abs(trace[-1]):.0e}')
print(f'E(CUHF) {E0:.8f} Eh, E(ROHF, Roothaan) {rohf.e_tot:.8f} Eh')
print(f'E(ROHF)-E(UHF) {E0-uhf.e_tot:.8f} Eh = {(E0-uhf.e_tot)*EV:.4f} eV')
Fa, Fb = [U.T @ F @ U for F in m.fock(ga, gb)]
Fc, De, L = (Fa + Fb) / 2, (Fb - Fa) / 2, norm((U.T @ lam @ U)[c, v])
assert max(norm(Fc[c, v]), norm(Fb[c, o]), norm(Fa[o, v])) < 1e-8
assert min(norm(Fa[c, v]), norm(De[c, o]), norm(De[o, v])) > 1e-3
print(f'ROHF |Fa_cv| {norm(Fa[c,v]):.6f}, |Fb_cv| {norm(Fb[c,v]):.6f}, |lam_cv| {L:.6f} Eh')
print('lam_cv singular values (Eh):', fmt(np.linalg.svd(De[c, v], compute_uv=False)))
print(f'kept blocks |Delta_co| {norm(De[c,o]):.6f}, |Delta_ov| {norm(De[o,v]):.6f} Eh')
print(f'ROHF Fcs: top cc {eigh(Fc[c,c])[0][-1]:.6f}, lowest vv {eigh(Fc[v,v])[0][0]:.6f} Eh')
# restricted-rotation slopes at a non-stationary restricted determinant
def anti():
    A = rng.normal(size=(n, n)); A -= A.T
    return A / norm(A)
W = U @ expm(0.3 * anti())
Ga, Gb = [W.T @ F @ W for F in m.fock(dens(W, na), dens(W, nb))]
for (r_, c_), G in (((v, c), 2 * (Ga + Gb)), ((o, c), 2 * Gb), ((v, o), 2 * Ga)):
    k = np.zeros((n, n)); k[r_, c_] = rng.normal(size=k[r_, c_].shape); k /= norm(k)
    fd = slope(lambda t: m.energy(dens(W @ expm(t * (k - k.T)), na),
                                  dens(W @ expm(t * (k - k.T)), nb)))
    assert abs(fd - np.sum(G * k)) < 1e-6
# constraint term with moving versus frozen projectors, for a full random Lam; off the
# constraint surface they differ only through blocks of Lam that are not core-virtual,
# so the difference vanishes for the CUHF multiplier lam
def constraint(a, b, Lam):
    Qc, Qv = m.proj(a, b)
    return 2 * np.sum(Lam * (Qc @ (a - b) @ Qv))
def moved(g, k, t):
    T = expm(t * k); return T @ g @ T.T
def mismatch(a, b):
    tot = 0.0
    for _ in range(3):
        ka, kb, Lam = anti(), anti(), rng.normal(size=(n, n))
        Qc, Qv = m.proj(a, b)
        fd = slope(lambda t: constraint(moved(a, ka, t), moved(b, kb, t), Lam))
        tot += abs(fd - 2 * np.sum(Lam * (Qc @ (comm(ka, a) - comm(kb, b)) @ Qv)))
    return tot
mis0, misu = mismatch(ga, gb), mismatch(ua, ub)
assert mis0 < 1e-6 and misu > 1e-4
print(f'projector-variation term, full random Lam: at ROHF {mis0:.0e}, at UHF {misu:.1e}')
for _ in range(3):
    ka, kb = anti(), anti()
    fL = slope(lambda t: m.energy(moved(ga, ka, t), moved(gb, kb, t))
               + constraint(moved(ga, ka, t), moved(gb, kb, t), lam))
    assert abs(fL) < 1e-6
k = U[:, v] @ De[v, c] @ U[:, c].T / L; k = k - k.T
sp = slope(lambda t: m.energy(moved(ga, k, t), moved(gb, k, -t)))
assert abs(sp + 4 * L) < 1e-6
print(f'spin-polarising slope: finite diff {sp:.6f}, -4|lam_cv| {-4*L:.6f} Eh/rad')
# penalty E + mu*delta solved by Newton; limit recovers lam
def orb(x, k):
    A = np.zeros((n, n)); A[k:, :k] = x.reshape(n - k, k)
    return U @ expm(A - A.T)
nxa = na * (n - na)
def resid(x, mu):
    A, B = orb(x[:nxa], na), orb(x[nxa:], nb)
    a, b = dens(A, na), dens(B, nb)
    F1, F2 = m.fock(a, b)
    return np.r_[(A[:, na:].T @ (F1 - mu * b) @ A[:, :na]).ravel(),
                 (B[:, nb:].T @ (F2 - mu * a) @ B[:, :nb]).ravel()]
errs = []
for mu in (100.0, 1000.0):
    x = np.zeros(nxa + nb * (n - nb))
    for _ in range(8):
        r = resid(x, mu)
        if norm(r) < 1e-9: break
        Jc = np.array([(resid(x + 1e-6 * u, mu) - r) / 1e-6 for u in np.eye(len(x))]).T
        x -= np.linalg.solve(Jc, r)
    assert norm(resid(x, mu)) < 1e-9
    a, b = dens(orb(x[:nxa], na), na), dens(orb(x[nxa:], nb), nb)
    Qc, Qv = m.proj(a, b); est = mu * Qc @ (a - b) @ Qv
    errs.append(norm(est + est.T - lam) / norm(lam))
    q1, q2 = mu**2 * (nb - np.sum(a * b)), mu * (E0 - m.energy(a, b))
    print(f'mu {mu:.0f} Eh: rel.err(2 mu M_cv, lam) {errs[-1]:.2e},'
          f' mu^2 delta {q1:.6f}, mu dE {q2:.6f} Eh^2')
# corrections are of order (orbital gap)/mu, at most about 15 Eh / 1000 Eh
assert errs[1] < 0.02 and 8 < errs[0] / errs[1] < 11
assert abs(q1 / L**2 - 1) < 0.02 and abs(q2 / (2 * L**2) - 1) < 0.02
print(f'limits: |lam_cv|^2 {L**2:.6f}, 2|lam_cv|^2 {2*L**2:.6f} Eh^2')
# orbital energies: semicanonical blocks in the independent ROHF orbitals
Cr = (Sh @ rohf.mo_coeff)[:, np.argsort(-rohf.mo_occ, kind='stable')]
(ea, Oa), (eb, Ob) = eigh(Ta), eigh(Tb)
for F, k, e in zip(m.fock(ra, rb), (na, nb), (ea, eb)):
    F = Cr.T @ F @ Cr
    assert np.allclose(np.r_[eigh(F[:k, :k])[0], eigh(F[k:, k:])[0]], e, atol=1e-5)
print('CUHF alpha occupied (Eh):', fmt(ea[:na], 5), f' LUMO {ea[na]:.5f}')
print('CUHF beta occupied (Eh):', fmt(eb[:nb], 5), f' LUMO {eb[nb]:.5f}')
print('UHF alpha occupied (Eh):', fmt(uhf.mo_energy[0][:na], 5))
print('UHF beta occupied (Eh):', fmt(uhf.mo_energy[1][:nb], 5))
for i in range(1, na):
    a = ga - np.outer(Oa[:, i], Oa[:, i]); dE = m.energy(a, gb) - E0
    wt, dl = norm(U[:, c].T @ Oa[:, i])**2, nb - np.sum(a * gb)
    assert abs(dE + ea[i]) < 1e-8 and abs(dl - wt) < 1e-8
    print(f'remove alpha {i+1}: dE {dE:.5f} Eh = {dE*EV:.3f} eV, ion delta {abs(dl):.5f}')
b = gb - np.outer(Ob[:, nb - 1], Ob[:, nb - 1]); dE = m.energy(ga, b) - E0
dl = nb - 1 - np.sum(ga * b)
assert abs(dE + eb[nb - 1]) < 1e-8 and abs(dl) < 1e-9
print(f'remove beta {nb}: dE {dE:.5f} Eh = {dE*EV:.3f} eV, ion delta {abs(dl):.5f}')
print('no test failed')
```

It prints:

```
random pair (7 orbitals, 4a 2b) occupations: 0.9703 0.8414 0.5000 0.5000 0.1586 0.0297 -0.0000
random pair delta: explicit 0.649036, 4|M_cv|^2 0.649036
broken pair occupations: 1.00 0.50 0.50  delta 1.00
Hubbard U=1.0 t=0.0 Eh, theta=0.3 rad: delta 0.318821, cv residual 0.000000 Eh
Hubbard U=1.0 t=0.1 Eh, theta=0.3 rad: delta 0.318821, cv residual 0.056464 Eh
CH2 triplet cc-pVDZ: R 1.08 Angstrom, angle 134.0 deg, basis 24, Na 5, Nb 3
E(UHF) -38.92674323 Eh = E_cs[P] -38.60186767 Eh + (-Tr MK[M]) -0.32487556 Eh
UHF core occupations: 0.999999 0.999045 0.996956  open: 0.500000 0.500000
UHF largest virtual occupations: 0.003044 0.000955 0.000001
UHF delta 0.015958, |M_cv| 0.063163
at UHF: CUHF cv residual 0.090328 Eh, gap 0.806793 Eh, bound 0.111959
CUHF delta, iterations 0-3: 1.60e-02 5.84e-07 3.66e-07 5.42e-08
CUHF iterations 13, final |delta| 2e-15
E(CUHF) -38.92140715 Eh, E(ROHF, Roothaan) -38.92140715 Eh
E(ROHF)-E(UHF) 0.00533608 Eh = 0.1452 eV
ROHF |Fa_cv| 0.050429, |Fb_cv| 0.050429, |lam_cv| 0.050429 Eh
lam_cv singular values (Eh): 0.047053 0.016519 0.007498
kept blocks |Delta_co| 0.048710, |Delta_ov| 0.119255 Eh
ROHF Fcs: top cc -0.598841, lowest vv 0.209424 Eh
projector-variation term, full random Lam: at ROHF 2e-09, at UHF 4.3e-02
spin-polarising slope: finite diff -0.201716, -4|lam_cv| -0.201716 Eh/rad
mu 100 Eh: rel.err(2 mu M_cv, lam) 1.72e-02, mu^2 delta 0.002492, mu dE 0.005009 Eh^2
mu 1000 Eh: rel.err(2 mu M_cv, lam) 1.80e-03, mu^2 delta 0.002538, mu dE 0.005078 Eh^2
limits: |lam_cv|^2 0.002543, 2|lam_cv|^2 0.005086 Eh^2
CUHF alpha occupied (Eh): -11.26797 -0.93942 -0.62175 -0.44493 -0.40040  LUMO 0.19807
CUHF beta occupied (Eh): -11.22550 -0.77801 -0.57593  LUMO 0.13194
UHF alpha occupied (Eh): -11.26782 -0.94685 -0.61479 -0.44818 -0.40728
UHF beta occupied (Eh): -11.21906 -0.77342 -0.58262
remove alpha 2: dE 0.93942 Eh = 25.563 eV, ion delta 0.96141
remove alpha 3: dE 0.62175 Eh = 16.919 eV, ion delta 1.00000
remove alpha 4: dE 0.44493 Eh = 12.107 eV, ion delta 0.03860
remove alpha 5: dE 0.40040 Eh = 10.896 eV, ion delta 0.00000
remove beta 3: dE 0.57593 Eh = 15.672 eV, ion delta 0.00000
no test failed
```
